# Conwell-Weisskopf Impurity Scattering from a Cut-Off Rutherford Law, part 2

How strongly do fixed, charged impurities limit the mobility of carriers in a semiconductor? Carriers have charge $q_c=\pm q$ with $q>0$, speed $v$ and energy $E=mv^2/2$ in one parabolic isotropic band of mass $m$. They scatter elastically and independently from $N$ ions per volume, each of charge magnitude $Zq$, in a host of permittivity $\varepsilon$. Formulas are in SI units.

The potential energy at distance $r$ from an ion is $V=sK/r$, with $K=Zq^2/(4\pi\varepsilon)$ and $s=+1$ for repulsion, $-1$ for attraction. The impact parameter is $b$, the deflection angle $\theta$, and $b_{90}=K/(2E)$ gives a right-angle deflection. Because the momentum-loss cross section $\sigma_m$ of an unscreened ion diverges, the Conwell-Weisskopf (CW) prescription cuts off distant passages:

$$b_{\max}=\tfrac12N^{-1/3},\qquad \tan\frac{\theta_{\min}}{2}=\frac{b_{90}}{b_{\max}}. \tag{3}$$

$$\sigma_m=\int_0^{b_{\max}}\frac{2}{1+b^2/b_{90}^2}\,2\pi b\,db
=2\pi b_{90}^2\int_0^{b_{\max}^2/b_{90}^2}\frac{dw}{1+w}
=2\pi b_{90}^2\Lambda, \tag{4}$$

$$\Lambda=\ln\!\left(1+\frac{b_{\max}^2}{b_{90}^2}\right).$$

The momentum-loss rate $1/\tau=Nv\sigma_m$ is then

$$\boxed{\frac1{\tau(E)}=\frac{NZ^2q^4}{16\pi\sqrt{2m}\,\varepsilon^2E^{3/2}}\ln\!\left[1+\left(\frac{4\pi\varepsilon E}{Zq^2N^{1/3}}\right)^2\right]} \tag{5}$$

A weak field $F$ along $x$ adds $f_1$ to the Maxwell distribution $f_0\propto e^{-E/kT}$. Angle brackets denote a Maxwell average, and the bar a transport average over $x=E/kT$. The mobility is

$$\mu=\frac{2q}{3m}\int_0^\infty\frac{x^{3/2}e^{-x}}{\Gamma(3/2)}\,\tau\,dx=\frac qm\,\overline\tau,\qquad
\overline g=\frac{1}{\Gamma(5/2)}\int_0^\infty g\,x^{3/2}e^{-x}dx. \tag{6}$$

Freezing the logarithm at $E=3kT$ gives the closed formula

$$\boxed{\mu\approx\frac{64\sqrt\pi\,\varepsilon^2(2kT)^{3/2}}{NZ^2q^3\sqrt m\,\ln\!\left[1+\left(\dfrac{12\pi\varepsilon kT}{Zq^2N^{1/3}}\right)^2\right]}} \tag{7}$$

The example is an n-type 4H-SiC channel: relative permittivity 10, $m=0.4\,m_0$ ($m_0$ is the free-electron mass), $T=300$ K, and $N=10^{17}$ cm$^{-3}$ singly charged donors, all assumed ionised. The full average (6) gives 5454 cm$^2$/Vs; a cutoff at half the mean nearest-neighbour distance gives 7309. Unless stated otherwise, mobilities below are full energy averages with all other inputs held fixed.

### The quantum meaning of the cutoff

A classical impact parameter needs an orbit that is well defined compared with the wavelength. Let $k=mv/\hbar$ and

$$\eta=kb_{90}=\frac{mK}{\hbar^2k}.$$

The cutoff can be restated in terms of partial waves. For phase shifts $\delta_l$, put $S_l=e^{2i\delta_l}$. The scattering amplitude is

$$f(\theta)=\frac{1}{2ik}\sum_{l=0}^\infty(2l+1)(S_l-1)P_l(\cos\theta).$$

Multiply by $1-\cos\theta$ and use $(2l+1)\cos\theta\,P_l=(l+1)P_{l+1}+lP_{l-1}$. The contributions of the $-1$ cancel, because $(2l+1)-l-(l+1)=0$. With $D_l=S_l-S_{l+1}$, the rest is

$$(1-\cos\theta)f=\frac1{2ik}\sum_l\left[(l+1)D_l-lD_{l-1}\right]P_l.$$

Now multiply by $f^*$ and integrate over all directions, using $\int_{-1}^1P_lP_{l'}\,d\cos\theta=2\delta_{ll'}/(2l+1)$:

$$\sigma_m=\frac{\pi}{k^2}\sum_l(S_l^*-1)\left[(l+1)D_l-lD_{l-1}\right].$$

Shifting $l$ by one in the second part collects the factor $S_l^*-S_{l+1}^*=D_l^*$. Since $|D_l|^2=4\sin^2(\delta_l-\delta_{l+1})$,

$$\sigma_m=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\sin^2(\delta_l-\delta_{l+1}). \tag{8}$$

This holds when the sum converges. For the Coulomb field it diverges, and the place where it is stopped is the quantum form of the cutoff.

The phase steps follow from the radial equation. With $\rho=kr$,

$$u_l''=\left[\frac{l(l+1)}{\rho^2}+\frac{2s\eta}{\rho}-1\right]u_l.$$

Let $n=l+1$, $A=n/\rho+s\eta/n$ and $c^2=1+\eta^2/n^2$. Since $A'=-n/\rho^2$, the bracket equals $A^2+A'-c^2$. Define $g=Au_l-u_l'$. Then

$$g'=A'u_l+Au_l'-(A^2+A'-c^2)u_l=-Ag+c^2u_l,$$

$$g''=-A'g-Ag'+c^2u_l'=(A^2-A'-c^2)g.$$

The new bracket contains $n(n+1)/\rho^2=(l+1)(l+2)/\rho^2$, so $g$ solves the equation for $l+1$. It has no negative power of $\rho$ at the origin, and is therefore proportional to the regular solution $u_{l+1}$.

Far from the ion, $u_l\to\sin\Theta_l$ with $\Theta_l=\rho-s\eta\ln2\rho-l\pi/2+\delta_l$, and $A\to s\eta/n$. Thus

$$g\to\frac{s\eta}{n}\sin\Theta_l-\cos\Theta_l=-c\cos(\Theta_l+\alpha),\qquad\tan\alpha=\frac{s\eta}{n}.$$

On the other side, $\Theta_{l+1}=\Theta_l-\pi/2+(\delta_{l+1}-\delta_l)$, so $\sin\Theta_{l+1}=-\cos(\Theta_l+\delta_{l+1}-\delta_l)$. The phase step equals $\alpha$ up to a multiple of $\pi$, and

$$\sin^2(\delta_{l+1}-\delta_l)=\frac{\eta^2}{n^2+\eta^2}.$$

Insert this in (8), use $\eta/k=b_{90}$, and stop at $n=M$:

$$\sigma_m=2\pi b_{90}^2\Lambda_q,\qquad \Lambda_q=2\sum_{n=1}^M\frac{n}{n^2+\eta^2}. \tag{9}$$

The angular momentum $l+\tfrac12$ corresponds to $kb$. Term $n$ connects $l=n-1$ with $l=n$, and so represents the interval of $kb$ from $n-\tfrac12$ to $n+\tfrac12$. The matching cutoff is $M+\tfrac12=kb_{\max}$. For non-integer $M$ the sum is continued smoothly with the digamma function $\psi$, which satisfies $\psi(z+1)-\psi(z)=1/z$:

$$\Lambda_q=2\,\mathrm{Re}\left[\psi(kb_{\max}+\tfrac12+i\eta)-\psi(1+i\eta)\right].$$

Stopping the sum in (9) is still a prescription. It differs from setting all higher phase shifts to zero, which would add a term from the artificial jump at the edge.

For $\eta\gg1$ the summand varies slowly with $n$. The sum becomes an integral and gives $\Lambda$. For $\eta\ll1$ and $kb_{\max}\gg1$ the sum behaves as $2\ln(kb_{\max})$ plus a constant, whereas $\Lambda\approx2\ln(kb_{\max}/\eta)$ keeps growing as $\eta$ falls. The classical angle $\theta_{\min}\approx2\eta/(kb_{\max})$ then lies below the diffraction angle, of order $1/(kb_{\max})$, and formula (5) counts deflections that a wave confined to the disc cannot resolve.

Two tests at $kb_{\max}=60.5$ show both regimes. At $\eta=5$ the classical logarithm agrees with the explicit sum within 1%; at $\eta=0.05$ it is more than 1.4 times as large.

In the example, $\eta=0.84$ and $kb_{\max}=9.7$ at $3kT$. The logarithms are $\Lambda=4.91$ and $\Lambda_q=4.63$, so the classical cutoff overestimates the rate at this energy by 6% relative to (9). Since $\eta\propto E^{-1/2}$, the classical picture weakens for hotter carriers. It also weakens for lighter masses and larger permittivities, because at fixed energy $\eta\propto\sqrt m/\varepsilon$. An implementation should evaluate $\eta$ at $3kT$ before relying on (7).

### Screening instead of a sharp cutoff

Mobile carriers rearrange around an ion. Let their mean density be $N$, as for fully ionised single donors without compensation. In a weak electrostatic potential $\phi$ their density is $Ne^{-q_c\phi/kT}\approx N(1-q_c\phi/kT)$, with $q_c^2=q^2$. The average charge of the ions cancels the constant part, and away from the ion Poisson's equation becomes

$$\nabla^2\phi=\frac{Nq^2}{\varepsilon kT}\phi=\frac{\phi}{\lambda_D^2},\qquad \lambda_D=\sqrt{\frac{\varepsilon kT}{Nq^2}}.$$

The solution that decays is proportional to $e^{-r/\lambda_D}/r$. Close to the ion it must approach the unscreened potential energy $sK/r$, which fixes the factor: $V=sKe^{-r/\lambda_D}/r$. In the first Born approximation the momentum transfer is $\hbar Q$ with $Q=2k\sin(\theta/2)$, and

$$|f|=\frac{2m}{\hbar^2Q}\left|\int_0^\infty rV\sin(Qr)\,dr\right|=\frac{2mK}{\hbar^2}\,\frac{1}{Q^2+\lambda_D^{-2}}=\frac{2k\eta}{Q^2+\lambda_D^{-2}}.$$

As $\lambda_D\to\infty$, $|f|^2\to b_{90}^2/[4\sin^4(\theta/2)]$, which is Rutherford's law again. For finite $\lambda_D$, let $w=Q^2=2k^2(1-\cos\theta)$. Then $d\Omega=\pi\,dw/k^2$ after the azimuthal integration, and

$$\sigma_m=\int_0^{4k^2}\frac{4k^2\eta^2}{(w+\lambda_D^{-2})^2}\,\frac{w}{2k^2}\,\frac{\pi\,dw}{k^2}
=2\pi b_{90}^2\left[\ln(1+\beta^2)-\frac{\beta^2}{1+\beta^2}\right],\quad\beta=2k\lambda_D. \tag{10}$$

The integral follows from the antiderivative $\ln(w+a)+a/(w+a)$ of $w/(w+a)^2$, with $a=\lambda_D^{-2}$. This is the Brooks-Herring result. It has the prefactor of (4) and a different logarithm. The smooth, weak screening cloud behind it is an idealisation in the example: a sphere of radius $\lambda_D$ holds only 0.7 carriers on average, and $|V|$ exceeds $kT$ within about 4 nm of the ion. At 300 K the mobilities in cm$^2$/Vs are:

| $N$ (cm$^{-3}$) | Conwell-Weisskopf | Brooks-Herring |
|---|---:|---:|
| $10^{16}$ | 41 200 | 35 700 |
| $10^{17}$ | 5450 | 5150 |
| $10^{18}$ | 814 | 919 |

The curves cross. When the arguments are large, the logarithm in (10) contains $2\ln\lambda_D$, which changes as $-\ln N$, while $\Lambda$ contains $2\ln b_{\max}$, which changes as $-\tfrac23\ln N$. With rising density, screening therefore reduces the scattering per ion faster than the geometric cutoff does.

At $10^{17}$ cm$^{-3}$ the lengths happen to be close: $\lambda_D=11.95$ nm and $b_{\max}=10.77$ nm. This alone would not make the models agree. For large arguments $\Lambda\approx2\ln(kb_{\max}/\eta)$, while the bracket in (10) is about $2\ln(2k\lambda_D)-1=2\ln(1.21\,k\lambda_D)$. In the example $1/\eta=1.19$ at $3kT$, which happens to be close to 1.21. The agreement within 6% thus rests on two coincidences and does not validate either model. The Born approximation wants $\eta\ll1$, the orbit picture wants $\eta\gg1$, and the example lies between them. Exact phase shifts for the same screened potential, inserted in (8), give about 5700 cm$^2$/Vs for attraction and 7100 cm$^2$/Vs for repulsion, so at this $\eta$ the sign of the ion matters, although neither formula contains it.

### Collisions between carriers

Collisions between carriers in the same parabolic band conserve their total momentum, but they redistribute it over energy. Suppose that they are frequent enough to maintain a Maxwellian displaced by a small drift velocity $v_d$. Then $f_1=(mv_dv_x/kT)f_0$. Balancing the force per carrier against the momentum lost to ions gives

$$qF=\left\langle\frac{mv_x}{\tau}\,\frac{mv_dv_x}{kT}\right\rangle=mv_d\,\overline{1/\tau},\qquad\mu_d=\frac{q}{m\,\overline{1/\tau}}.$$

The Cauchy-Schwarz inequality gives $\overline\tau\;\overline{1/\tau}\ge1$, so $\mu_d\le\mu$. In the example, with the rate (5), $\mu_d=3611$ cm$^2$/Vs, 34% below the value without such collisions. The size of this drop is set by slow carriers and depends on the model: with the Brooks-Herring rate it is 56%. Fast carriers, which carry much of the current in (6), now share their momentum with slow ones that lose it quickly.

### The total mobility in a real channel

The impurity-limited mobility is not the mobility of a SiC channel at room temperature, because lattice vibrations scatter more strongly. To size this, take a rough phonon-limited mobility of 1000 cm$^2$/Vs and assume an acoustic-type rate proportional to $E^{1/2}$. Adding the two rates at each energy and then averaging gives 724 cm$^2$/Vs. The digits belong to these choices: the Brooks-Herring impurity rate gives about 660, and a phonon rate independent of $E$ or proportional to $E$, with the same phonon-limited mobility, gives about 800 or 610 cm$^2$/Vs.

Matthiessen's rule, which adds the inverse mobilities, gives

$$\left(\frac1{5454}+\frac1{1000}\right)^{-1}=845\ \text{cm}^2/\text{Vs}.$$

It errs on the high side for a general reason. The combined time $\tau_1\tau_2/(\tau_1+\tau_2)$ is a concave function of the two times, so its average cannot exceed its value at the averaged times. Code that has access to energy-dependent rates should add them before averaging. With both mechanisms present, the displaced-Maxwellian limit is 710 cm$^2$/Vs, so carrier-carrier collisions matter much less here than for impurity scattering alone (2% for this phonon law, 15% for a phonon rate proportional to $E$).

The remaining assumptions are examined one by one. Where a changed impurity-limited mobility is given, it is to be compared with 5454 cm$^2$/Vs.

**Incomplete ionisation.** A neutral donor has two spin states. If $N_0$ donors per volume are neutral and $n$ are ionised, $N_0/n=2e^{(E_F-E_D)/kT}$, where $E_F$ is the Fermi level and $E_D$ the donor level. The carrier density is also $n=N_ce^{(E_F-E_C)/kT}$, with $E_C$ the band edge. Eliminating $E_F$ gives

$$\frac{n^2}{N-n}=\frac{N_c}{2}e^{-(E_C-E_D)/kT},\qquad N_c=6\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2},$$

where the 6 counts two spins and three valleys. With $N_c=1.9\times10^{19}$ cm$^{-3}$ and a rough depth of 80 meV, 84% of the donors are ionised. Counting these alone as scatterers gives 6353 cm$^2$/Vs, 16% more. The single depth is a stand-in: donors in 4H-SiC occupy two inequivalent sites, and equal populations at 61 and 126 meV, for instance, would give 72% ionised. Scattering from neutral donors and the excited donor states are left out. If acceptors are also present, $N$ in (5) must count all charged centres, not the carriers.

**Band shape.** The mass of 4H-SiC depends on direction. At fixed energy the logarithm in (5) does not contain $m$, so $\mu\propto m^{-1/2}$. Isotropic masses of 0.3 and 0.6 $m_0$ give 6298 and 4453 cm$^2$/Vs. They indicate the sensitivity but do not replace an anisotropic calculation.

**Degeneracy and donor overlap.** The ratio $N/N_c=0.005$ supports Maxwell statistics. The hydrogenic donor radius is 1.3 nm, or 0.06 of the spacing, so neighbouring donor states overlap little. Both conditions worsen with doping.

**Field.** The derivation is linear in $F$. With the total mobility of 724 cm$^2$/Vs, the drift reaches a tenth of the thermal speed $\sqrt{3kT/m}=1.85\times10^7$ cm/s at 2.6 kV/cm. This is a chosen marker for the onset of heating, not a sharp limit. Parts of an operating power transistor reach far higher fields, where a low-field mobility no longer describes the current.

The doping and temperature of the example are ordinary for a doped SiC channel, and a total mobility of several hundred cm$^2$/Vs is the right rough size for such material. Among the assumptions whose effect on the low-field mobility is estimated here, the one that matters most is that ions are the sole scatterers: within the phonon model used here, dropping it moves the number from 5454 to 724 cm$^2$/Vs. An inversion channel under an oxide needs interface charge and roughness as well, which this model does not contain.

For use in a transport code, (5) is the safer building block, since it can be added to other rates energy by energy. Equation (7) serves as an estimate when impurities dominate, the gas is nondegenerate, and at $3kT$ both $\eta$ is not small and $b_{\max}$ is at least four or five times $b_{90}$; freezing the logarithm lowers the mobility by about 8% at a ratio of 3, 5% at 4 and 3% at 5. The last condition fails in the cold: at 40 K, with the ion density of the example, $b_{\max}/b_{90}$ is only 1.55, and freezing the logarithm lowers the mobility by more than 15%. The numerical output that follows lists the values at higher precision than the model warrants, so that an implementation can be compared digit by digit.

## Computed values

```
Relative permittivity (rough): 10
Band mass (rough): 0.4 m0
Number of valleys: 3
Temperature: 300 K
Ionised impurity density: 1.00e+17 cm^-3
Thermal energy kT: 0.02585 eV
Energy 3kT: 0.0776 eV
Spacing N^(-1/3): 21.54 nm
Cutoff b_max: 10.77 nm
b90 at 3kT: 0.928 nm
b_max/b90 at 3kT: 11.60
Cutoff angle at 3kT: 9.85 degrees
Logarithm at 3kT: 4.910
Transport cross section at 3kT: 26.59 nm^2
Speed at 3kT: 2.612e+07 cm/s
Relaxation time at 3kT: 1.440 ps
Mean free path at 3kT: 376 nm
Mobility, closed formula: 5501 cm2/Vs
Mobility, full energy average: 5454 cm2/Vs
Closed/full mobility - 1: 0.86 %
Largest such error, 1e14-1e18 cm^-3: 2.45 %
N=1e+16 cm^-3: CW 41196, BH 35706 cm2/Vs
N=1e+17 cm^-3: CW 5454, BH 5147 cm2/Vs
N=1e+18 cm^-3: CW 814, BH 919 cm2/Vs
CW mobility at 500 K: 9648 cm2/Vs
Debye length: 11.95 nm
eta at 3kT: 0.838
k*b_max at 3kT: 9.72
Partial-wave logarithm at 3kT: 4.634
Classical/partial-wave logarithm: 1.060
Mean neighbour distance/N^(-1/3): 0.5540
Mobility, half neighbour distance: 7309 cm2/Vs
Donor depth (rough): 80 meV
Ionised fraction: 0.837
CW mobility, ionised donors only: 6353 cm2/Vs
Band density of states Nc: 1.90e+19 cm^-3
Degeneracy measure N/Nc: 0.0053
Donor Bohr radius: 1.32 nm
Bohr radius/spacing: 0.061
CW mobility, mass 0.3 m0: 6298 cm2/Vs
CW mobility, mass 0.6 m0: 4453 cm2/Vs
Phonon mobility (rough input): 1000 cm2/Vs
Total mobility, rates added: 724 cm2/Vs
Total mobility, Matthiessen: 845 cm2/Vs
Impurity mobility, drifted Maxwellian: 3611 cm2/Vs
Total mobility, drifted Maxwellian: 710 cm2/Vs
Thermal speed: 1.847e+07 cm/s
Field for drift = 0.1 thermal speed: 2.55 kV/cm
```
